# Why a SIMS dopant profile is not a carrier profile

## Definitions and conventions

Secondary-ion mass spectrometry (SIMS) sputters a sample and counts the ions of one chosen mass as the crater deepens. After calibration against a standard it gives the total dopant concentration $C(x)$ at depth $x$. Perfect calibration and depth resolution are assumed here. The ions are identified by mass, so the count does not record which site an atom occupied.

The dopant is an acceptor, and its atoms fall into three groups:

$$C=N_s+mN_m+C_p .\qquad (1)$$

Here $N_s$ is the density of isolated substitutional atoms, $N_m$ the density of clusters of $m$ atoms each, and $C_p$ the density of dopant atoms in precipitates. Substitutional atoms are called active, because they can accept an electron and leave a hole. Clusters and precipitates are taken to be electrically neutral.

The mobile hole density is $p$, the density of ionized acceptors is $N_A^-$, and $N_D$ is a density of ionized donors, which compensate acceptors. Concentrations are in cm$^{-3}$. Electron energies are measured upward from the valence-band edge, $E_F$ is the Fermi level, $k$ is Boltzmann's constant and $e>0$ is the elementary charge.

## The belief and its appeal

The belief is that a SIMS profile shows how many carriers there are at each depth: $10^{20}$ dopant atoms per cm$^3$ should mean $10^{20}$ holes per cm$^3$.

There is a sound case behind it. One isolated acceptor can supply one hole, and for a dilute, shallow, uncompensated dopant nearly every atom does. The two profiles then agree, apart from depleted regions and places where the doping changes abruptly. The error lies in carrying this agreement over to concentrations and dopants for which its conditions fail.

## How the atoms divide

Suppose that the atoms reach equilibrium during an anneal and that their arrangement is frozen on cooling. Treat isolated atoms and clusters as an ideal dilute mixture. With a reference density $N_0$, the free energy per volume, divided by $kT$ at the anneal temperature, is

$$\mathcal F=N_s\left(\ln\frac{N_s}{N_0}-1\right)+N_m\left(\ln\frac{N_m}{N_0}-1+\gamma\right)+\mu C_p .$$

The constant $\gamma$ is the free energy of forming a cluster, and $\mu$ is the free energy per atom in the precipitate, both in units of $kT$ and relative to an isolated atom.

The total $C$ is fixed, so $N_s=C-mN_m-C_p$. Adding one cluster removes $m$ isolated atoms. Since the derivative of $N(\ln N/N_0-1)$ is $\ln N/N_0$, the minimum with respect to $N_m$ obeys

$$-m\ln\frac{N_s}{N_0}+\ln\frac{N_m}{N_0}+\gamma=0 .$$

Exponentiating gives the mass-action law

$$N_m=KN_s^m,\qquad K=e^{-\gamma}N_0^{1-m}.$$

It is convenient to replace $K$ by the density $N_h$ at which clustered and isolated atoms are equally numerous. That condition is $mKN_h^m=N_h$, or $mK=N_h^{1-m}$. The clustered atoms then number

$$mN_m=N_s\left(\frac{N_s}{N_h}\right)^{m-1}.$$

Without a precipitate, equation (1) becomes

$$C=N_s\left[1+\left(\frac{N_s}{N_h}\right)^{m-1}\right].\qquad (2)$$

The right side rises steadily from zero, so each $C$ has one positive solution $N_s$.

To see how strongly the active density responds to added dopant, write $r=(N_s/N_h)^{m-1}$. Then $\ln C=\ln N_s+\ln(1+r)$, and $dr/d\ln N_s=(m-1)r$. Therefore

$$\frac{d\ln C}{d\ln N_s}=1+(m-1)\frac{r}{1+r},\qquad
\frac{d\ln N_s}{d\ln C}=\frac{1}{1+(m-1)f},$$

where $f=r/(1+r)$ is the clustered fraction. The response is 1 when clusters are rare and approaches $1/m$ when they dominate.

A precipitate sets a firmer limit. The derivative of $\mathcal F$ with respect to $C_p$ is $\mu-\ln(N_s/N_0)$. While it is positive, a precipitate would raise the free energy, so $C_p=0$. It reaches zero at $N_s=S=N_0e^\mu$. From there on $N_s$ stays at $S$, the clusters stay in equilibrium with it, and further dopant enters the precipitate. By equation (2) this begins at

$$C^*=S\left[1+\left(\frac{S}{N_h}\right)^{m-1}\right].$$

Above $C^*$ the SIMS signal can keep rising while the active density does not.

## How active atoms supply holes

An active atom is still not necessarily a hole. An ionized acceptor holds one more electron than a neutral one, at energy $E_A$. Its statistical weight is $e^{-(E_A-E_F)/kT}$, while the neutral acceptor has $g$ states of weight 1. The ratio of neutral to ionized acceptors is thus $g\,e^{(E_A-E_F)/kT}$, with $T$ now the temperature of use.

For nondegenerate holes of effective mass $m_h$, integrating the parabolic-band density of states with Boltzmann occupation gives

$$p=N_ve^{-E_F/kT},\qquad N_v=2\left(\frac{m_hkT}{2\pi\hbar^2}\right)^{3/2}.$$

Replacing $e^{-E_F/kT}$ by $p/N_v$ turns the ratio into $p/p_1$, so

$$N_A^-=\frac{N_s}{1+p/p_1},\qquad p_1=\frac{N_v}{g}e^{-E_A/kT}.\qquad (3)$$

In a neutral region of p-type material, with electrons negligible, $p+N_D=N_A^-$. Multiplying by $1+p/p_1$ and then by $p_1$ gives

$$(p+N_D)(p_1+p)=p_1N_s .$$

Expanding and collecting powers of $p$,

$$p^2+bp-c=0,\qquad b=p_1+N_D,\qquad c=p_1(N_s-N_D).$$

For $N_s>N_D$ the positive root is $(-b+\sqrt{b^2+4c})/2$. Multiplying numerator and denominator by $b+\sqrt{b^2+4c}$ gives

$$p=\frac{2c}{b+\sqrt{b^2+4c}}.\qquad (4)$$

Two limits show what this means. If $p_1$ is much larger than $N_s$ and $N_D$, the square root approaches $p_1$ and $p\to N_s-N_D$: every active acceptor is ionized, and donors cancel some of them. If instead $p_1\ll N_D$ and $4c\ll b^2$, then $p\approx p_1(N_s-N_D)/N_D$, which can be far below $N_s$.

Since $N_A^-\le N_s\le C$, neutrality also gives $p\le C-N_D$. Within this model, SIMS sets a ceiling on the hole density of a neutral region, not its value.

## A magnesium-doped staircase

Consider GaN doped with magnesium in three plateaus, each 200 nm thick. From the surface down, SIMS gives $1\times10^{20}$, $3\times10^{19}$ and $3\times10^{18}$ cm$^{-3}$. The temperature of use is 300 K. Rough values for this material are $E_A=0.20$ eV, $g=4$, a hole mass of 1.5 electron masses and a relative permittivity of 8.9. The donor density is $N_D=1\times10^{18}$ cm$^{-3}$. The clustering parameters are model choices: $m=3$, $N_h=3\times10^{19}$ cm$^{-3}$ and $S=2.5\times10^{19}$ cm$^{-3}$.

Precipitation begins at

$$C^*=2.5\times10^{19}\left[1+\left(\frac{2.5}{3}\right)^2\right]=4.24\times10^{19}\ \mathrm{cm^{-3}}.$$

The top plateau lies above this value. Of its $10.0\times10^{19}$ atoms per cm$^3$, $2.5\times10^{19}$ are active, $1.74\times10^{19}$ are clustered and $5.76\times10^{19}$ are precipitated.

In the middle plateau there is no precipitate. With $y=N_s/N_h$, equation (2) reads $y+y^3=1$, so $y=0.682$ and $N_s=2.05\times10^{19}$ cm$^{-3}$. The clustered fraction is 0.318 and the response is $1/(1+2\times0.318)=0.61$: a 1% rise in dopant raises the active density by about 0.6%. In the bottom plateau about 1% of the atoms are clustered.

For the holes, $N_v=4.61\times10^{19}$ cm$^{-3}$ gives $p_1=5.03\times10^{15}$ cm$^{-3}$. In the top plateau

$$b=1.005\times10^{18}\ \mathrm{cm^{-3}},$$

$$c=(5.033\times10^{15})(2.4\times10^{19})=1.208\times10^{35}\ \mathrm{cm^{-6}},$$

and $\sqrt{b^2+4c}=1.222\times10^{18}$ cm$^{-3}$. Equation (4) then gives

$$p=\frac{2.416\times10^{35}}{2.227\times10^{18}}=1.08\times10^{17}\ \mathrm{cm^{-3}}.$$

This is 0.11% of the SIMS value. The middle and bottom plateaus have $9.0\times10^{16}$ and $9.8\times10^{15}$ holes per cm$^3$, about 0.3% of their SIMS values.

The shortfall has two parts. In the top plateau $C/N_s=4.0$, from clusters and precipitates, while $N_s/p=230$, from incomplete ionization and compensation. Inactive atoms alone therefore do not explain the low hole density here. They make up three quarters of all the atoms, but the much larger reduction factor arises among the active ones. If all of these were ionized, the hole density would be $N_s-N_D=2.4\times10^{19}$ cm$^{-3}$, still only about a quarter of the SIMS value.

The shape of the profile is altered too. From bottom to top the SIMS signal rises 33-fold, the active density 8.4-fold and the hole density 11-fold. The holes rise more than the active atoms because compensation acts on the difference $N_s-N_D$, which rises about 12-fold. From middle to top the SIMS signal more than triples, while the hole density rises by only 21%.

## One SIMS profile, two hole densities

Now keep the top plateau's SIMS value, donors and temperature fixed, but imagine every magnesium atom on an isolated substitutional site. Equation (4) with $N_s=10^{20}$ cm$^{-3}$ gives $p=3.64\times10^{17}$ cm$^{-3}$, which is 3.4 times the clustered result. SIMS would give the same reading for both. No conversion that uses $C$ alone can return both hole densities.

The ratio is 3.4 although the active density differs by a factor of 4. Differentiating $p^2+bp=c$ at fixed $b$ gives

$$\frac{d\ln p}{d\ln c}=\frac{p+b}{2p+b},$$

which lies between $1/2$ and 1. Holes therefore grow less than in proportion to $c$, which itself rises by a factor of $99/24=4.1$.

The reverse inference also fails. Summed over the staircase, SIMS gives $2.66\times10^{15}$ atoms per cm$^2$, of which $9.69\times10^{14}$ are active and $4.2\times10^{12}$ supply holes. Dividing holes by atoms gives 0.16%, but the active fraction is 36%. A carrier measurement yields the active fraction only after ionization and compensation have been accounted for.

## Where the doping changes abruptly

Holes can diffuse across a doping step, so local neutrality fails near it. Let $\phi$ be the electrostatic potential and $\varepsilon$ the permittivity. In equilibrium $p\propto e^{-e\phi/kT}$, so $u=\ln p$ differs from $-e\phi/kT$ by a constant. Poisson's equation, $\phi''=-e(p+N_D-N_A^-)/\varepsilon$, becomes

$$u''=\frac{e^2}{\varepsilon kT}\left(p+N_D-N_A^-\right).$$

For a small deviation $\delta u$ from neutrality, $p$ changes by $p\,\delta u$. From equation (3), $N_A^-$ changes by $-N_A^-(1-N_A^-/N_s)\,\delta u$. Hence $\delta u''=\delta u/L^2$, with

$$\frac1{L^2}=\frac{e^2}{\varepsilon kT}\left[p+N_A^-\left(1-\frac{N_A^-}{N_s}\right)\right].$$

The deviation decays as $e^{-d/L}$ with distance $d$ from the step. In the top plateau $L=3.3$ nm, and a numerical solution of the full nonlinear equation, with zero field at both ends of the staircase, shows the same decay length. Deviations above 1% reach less than 22 nm from a step. The total number of holes changes by only about 0.3%, so the steps hardly affect the totals above. The equation treats the charge as smooth. In the top plateau the ionized acceptors are about 10 nm apart, farther than $L$, so in a real layer the potential also varies from place to place at the same depth, by an amount comparable with $kT/e$. For such a layer, both 3.3 nm and the plateau hole densities are therefore only rough values.

## When the belief holds

For a dopant with a fixed, isolated acceptor level, the conditions for agreement can now be stated. Clusters must be rare, $N_s\ll N_h$, with $C$ below $C^*$. Ionization must be nearly complete, $p_1\gg N_s$. Compensation must be weak, $N_D\ll N_s$. The doping must also vary little over a length $L$, away from depleted regions.

The condition $p_1\gg N_s$ no longer applies when the dopant atoms are so close together that their levels merge with the valence band. Boron in silicon at $10^{20}$ cm$^{-3}$ is such a case. Equation (3) with the level of dilute boron, 0.045 eV, with $g=4$ and no donors, would give holes for only about 6.5 to 11% of the atoms as $N_v$ is taken between $1.0\times10^{19}$ and $3.1\times10^{19}$ cm$^{-3}$, whereas active boron at this density supplies nearly one hole per atom. In the magnesium example the estimated radius of a bound hole is only about a tenth of the spacing between active atoms, so separate levels are a reasonable assumption there. The ratio rises to about 0.17 if all $10^{20}$ atoms per cm$^3$ are active, and further for a lighter hole. That is closer to the value of roughly 0.25 at which levels merge, so the all-substitutional result above is the less secure one.

As a case that meets all the conditions for agreement, take $C=10^{16}$ cm$^{-3}$ and no donors, keep the other parameters, and give a hypothetical acceptor an energy of 0.01 eV. Then $p$ is 99.87% of $C$. The small loss is incomplete ionization: equation (3) gives a neutral fraction of about $C/p_1$, with $p_1\approx8\times10^{18}$ cm$^{-3}$.

## The model beside real material

Magnesium in GaN is a deep enough acceptor that room-temperature hole densities of roughly $10^{17}$ to $10^{18}$ cm$^{-3}$ are typical of good p-type layers, so the top-plateau result is of a realistic size. Its SIMS value of $10^{20}$ cm$^{-3}$ is high for a thick layer and closer to that of a thin contact layer. The assumption of a fixed acceptor energy is a serious weakness. Coulomb interaction lowers $E_A$ by an amount of order $e^2N^{1/3}/(4\pi\varepsilon)$. Taking $N$ as the ionized or the active density gives 0.017 or 0.047 eV and raises $p$ to $1.9\times10^{17}$ or $4.9\times10^{17}$ cm$^{-3}$. Real heavily doped layers can also contain additional donors; doubling $N_D$ lowers $p$ to $5.6\times10^{16}$ cm$^{-3}$. That is below the middle plateau's value, so if donors increase with the doping, more magnesium can mean fewer holes. The rise from middle to top found above disappears once the top plateau has about 24% more donors than the middle one. Residual hydrogen that passivates 10% of the active atoms lowers $p$ by about 10%. At 400 K the model gives $7.2\times10^{17}$ cm$^{-3}$. Each change is made alone, and in each case as computed $p$ stays below 1% of the SIMS value. The level shift is only an order-of-magnitude estimate, however. With the prefactor $\Gamma(2/3)(4\pi/3)^{1/3}\approx2.2$ for randomly placed charges, the active density gives a shift of 0.10 eV and $p$ reaches about 2% of the SIMS value.

The hole mass matters too: a value of 1.0 electron masses lowers $p$ to $6.2\times10^{16}$ cm$^{-3}$, by about 43%. Fermi–Dirac statistics, in contrast, change $p$ by less than 0.1%. If clustering consumed a hole with each charged acceptor, and $p\approx N_s$ during the anneal, the law would become $N_m\propto N_s^{2m}$. With $N_h$ unchanged, this raises the middle plateau's active density by 14%. For the 0.20 eV acceptor used here, $p$ is only about 0.4 to 0.55 of $N_s$ at 1000 to 1300 K, so the exponent is nearer 4 than 6 and the rise is about 5 to 7%.

Depletion removes holes without removing atoms. For a uniform negative charge density of magnitude $e(N_s-N_D)$, integrating Poisson's equation twice gives a width $W=\sqrt{2\varepsilon V/[e(N_s-N_D)]}$ for a potential drop $V$. A drop of 1 V at the surface gives $W=6.4$ nm in the top plateau. This understates the loss of holes, because few acceptors are ionized in the neutral material and the charge builds up gradually rather than at a sharp edge. With equation (3) in Poisson's equation, the hole density stays below half its neutral value down to about 10 nm. A drop of 3 V across a one-sided junction beneath the staircase gives $W=39$ nm in the bottom plateau, about a fifth of its thickness, and there the gradual edge matters little. SIMS would still count every magnesium atom there. The remaining values are in the numerical output.

## Table of computed values

```
Temperature: 300 K; plateau thickness: 200 nm
Acceptor energy: 0.20 eV; degeneracy g: 4
Hole mass: 1.5 m_e; relative permittivity: 8.9
Compensating donors N_D: 1.00e+18 cm^-3
Cluster size m: 3 atoms; N_h: 3.00e+19 cm^-3
Substitutional limit S: 2.50e+19 cm^-3
Precipitation onset C*: 4.236e+19 cm^-3
Band density N_v: 4.610e+19 cm^-3
Ionization density p1: 5.033e+15 cm^-3
Top SIMS total: 1.000e+20 cm^-3
Top substitutional: 2.500e+19 cm^-3
Top clustered atoms: 1.736e+19 cm^-3
Top precipitated atoms: 5.764e+19 cm^-3
Top ionized acceptors: 1.108e+18 cm^-3
Top holes: 1.085e+17 cm^-3
Top holes/SIMS: 0.108 %
Middle SIMS total: 3.000e+19 cm^-3
Middle substitutional: 2.047e+19 cm^-3
Middle clustered atoms: 9.530e+18 cm^-3
Middle precipitated atoms: 0.000e+00 cm^-3
Middle ionized acceptors: 1.090e+18 cm^-3
Middle holes: 8.952e+16 cm^-3
Middle holes/SIMS: 0.298 %
Bottom SIMS total: 3.000e+18 cm^-3
Bottom substitutional: 2.971e+18 cm^-3
Bottom clustered atoms: 2.913e+16 cm^-3
Bottom precipitated atoms: 0.000e+00 cm^-3
Bottom ionized acceptors: 1.010e+18 cm^-3
Bottom holes: 9.774e+15 cm^-3
Bottom holes/SIMS: 0.326 %
Middle response d ln N_s/d ln C: 0.611 (no unit)
Top SIMS/substitutional: 4.00 (no unit)
Top substitutional/holes: 230.5 (no unit)
Top holes if all substitutional: 3.639e+17 cm^-3
Top N_s-N_D (full ionization): 2.400e+19 cm^-3
SIMS sheet density: 2.660e+15 cm^-2
Active sheet density: 9.688e+14 cm^-2
Neutral hole sheet: 4.155e+12 cm^-2
Poisson hole sheet: 4.144e+12 cm^-2
Top screening length: 3.30 nm; Poisson decay: 3.30 nm
Reach of 1% edge deviation: 21.2 nm
Shallow test: C=1.0e+16 cm^-3, E=0.01 eV
Shallow test holes/SIMS: 99.87 %
Largest degeneracy change in p: 0.075 %
Level shift, ionized spacing: 0.017 eV; p=1.92e+17 cm^-3
Level shift, N_s spacing: 0.047 eV; p=4.94e+17 cm^-3
Acceptor radius * N_s^(1/3): 0.104 (no unit)
Top holes, mass 1.0 m_e: 6.176e+16 cm^-3
Top holes at 400 K: 7.238e+17 cm^-3
Top holes, donors doubled: 5.616e+16 cm^-3
Top holes, 10% of N_s passivated by H: 9.809e+16 cm^-3
Middle N_s, charged cluster law: 2.334e+19 cm^-3
Surface depletion at 1 V: 6.4 nm
Bottom one-sided junction depletion at 3 V: 38.7 nm
```
